\textbf{Problem.} Neglect spin. Let the upper three valence bands of silicon meet at $\Gamma$ in the level $\Gamma_{25'}$, isolated from other levels, with states $1,2,3$ transforming as $yz,zx,xy$.

(a) Into which irreps does the level split along $\Delta=[001]$, $\Lambda=[111]$ and $\Sigma=[110]$?

(b) Find the energies, measured from $\Gamma_{25'}$, at $k=1\ \mathrm{nm^{-1}}$ in a model truncated at order $k^2$, with assumed dimensionless parameters $A=-6$, $B=-4$, $C=-9$, defined in step 3.

\textbf{Step 1: the formula.} Let $H$ be the group of rotational parts $h$ that leave $\mathbf k$ fixed, for $\mathbf k$ inside the zone. A space-group operation $\{h|\mathbf t_h\}$ may contain a fractional translation. With lattice translations acting as $e^{-i\mathbf k\cdot\mathbf R}$, the operators $e^{i\mathbf k\cdot\mathbf t_h}\{h|\mathbf t_h\}$ form an ordinary representation of $H$. Its character on the three bands is continuous as $k\to0$, and its multiplicities $n_i$ are integers, so near $\Gamma$ they keep their limiting values:
\begin{equation}
\chi(h)=\sum_i n_i\chi_i(h).
\end{equation}
\emph{Pause: how would you isolate one $n_j$?} Multiply by $\chi_j(h)^*$, sum over $H$, and use character orthogonality:
\begin{equation}
n_j=\frac1{|H|}\sum_{h\in H}\chi_j(h)^*\chi(h).
\end{equation}

\textbf{Step 2: the characters.} Here $\sigma_v$ is $x\to-x$ or $y\to-y$, $\sigma_z$ is $z\to-z$, and $\sigma_d$ contains the line and swaps two cubic axes, up to sign. The tables fix the labels.
\begin{equation}
\begin{array}{c|rrrrr}
\Delta&E&C_4^2&2C_4&2\sigma_v&2\sigma_d\\\hline
\Gamma_{25'}&3&-1&-1&-1&1\\
\Delta_{2'}&1&1&-1&-1&1\\
\Delta_5&2&-2&0&0&0
\end{array}
\qquad
\begin{array}{c|rrr}
\Lambda&E&2C_3&3\sigma_d\\\hline
\Gamma_{25'}&3&0&1\\
\Lambda_1&1&1&1\\
\Lambda_3&2&-1&0
\end{array}
\end{equation}
\begin{equation}
\begin{array}{c|rrrr}
\Sigma&E&C_2&\sigma_z&\sigma_d\\\hline
\Gamma_{25'}&3&1&-1&1\\
\Sigma_1&1&1&1&1\\
\Sigma_2&1&1&-1&-1\\
\Sigma_3&1&-1&-1&1
\end{array}
\end{equation}
\emph{Predict $n_{\Delta_{2'}}$ before reading on.}
\begin{equation}
n_{\Delta_{2'}}=\frac{3-1+2+2+2}{8}=1,\qquad
n_{\Delta_5}=\frac{6+2}{8}=1.
\end{equation}
The other listed irreps also occur once each. On every line their dimensions add to 3, so nothing else enters:
\begin{equation}
\Gamma_{25'}\to\Delta_{2'}+\Delta_5,\quad
\Lambda_1+\Lambda_3,\quad
\Sigma_1+\Sigma_2+\Sigma_3.
\end{equation}

\textbf{Step 3: the energies.} Inversion leaves the three states unchanged and reverses $\mathbf k$, so linear terms vanish. \emph{Which quadratic terms survive the reflections $x\to-x$, $y\to-y$, $z\to-z$?} Squares on the diagonal, and $k_xk_y$ between $yz$ and $zx$. Axis permutations equate the coefficients and, with Hermiticity, make $C$ real:
\begin{equation}
\begin{aligned}
H_{11}&=\frac{\hbar^2}{2m_e}\left[Ak_x^2+B(k_y^2+k_z^2)\right],\\
H_{12}&=\frac{\hbar^2}{2m_e}Ck_xk_y,
\end{aligned}
\end{equation}
and cyclically. The energy unit is
\begin{equation}
u=\frac{\hbar^2k^2}{2m_e}=38.1\ \mathrm{meV}.
\end{equation}
\emph{Predict the eigenvectors from symmetry.} Applying $H$ to each gives:
\begin{equation}
\begin{array}{l|l|l|r}
\text{irrep}&\text{states}&E&E/\mathrm{meV}\\\hline
\Delta_{2'}&xy&Au&-229\\
\Delta_5&yz,\ zx&Bu&-152\\
\Lambda_1&yz+zx+xy&(A+2B+2C)u/3&-406\\
\Lambda_3&yz-zx,\ yz+zx-2xy&(A+2B-C)u/3&-63.5\\
\Sigma_1&xy&Bu&-152\\
\Sigma_2&yz-zx&(A+B-C)u/2&-19.0\\
\Sigma_3&yz+zx&(A+B+C)u/2&-362
\end{array}
\end{equation}
\textbf{Check.} Counting each doublet twice, the energies on every line sum to $(A+2B)u=-533\ \mathrm{meV}$, the trace of $H$. The model has two distinct levels along $\Delta$ and $\Lambda$ and three along $\Sigma$, as the characters allow.